# Do equal beam-equivalent pressures mean equal atomic fluxes?

## Question

I am setting up a molecular beam epitaxy chamber for GaAs and AlGaAs. A nude ionisation gauge can be moved into the substrate position, and I read the beam-equivalent pressure (BEP) of one source at a time, subtracting the reading with the shutter closed.

I have adjusted the gallium cell (about 1200 K) and the arsenic cell (about 600 K, giving As$_4$) until both read $5\times10^{-7}$ Torr. My reasoning was that pressure measures how much material arrives, so equal pressures should mean equal numbers of Ga and As atoms per unit area and time. A colleague says I should instead put each reading into the Hertz–Knudsen formula $J=p/\sqrt{2\pi mkT}$, with the mass and temperature of each source.

Which of us is right? If I also set the aluminium cell (about 1400 K) to the same reading, do I get equal Al and Ga fluxes? And what is a BEP reading good for, if it is not a flux?

## Answer

Neither method gives the flux. The gauge does not measure a force per area, and it does not count arrivals. It counts ions, and the number of ions depends on how many particles are inside the gauge at a given moment and how easily each is ionised. To get a flux, follow the signal from the ion current back to the source.

### What the gauge counts

Let electrons of number density $n_e$ and speed $v_e$ fill a region of length $\ell$ along the beam and cross-section $A$. A beam particle of speed $v$ spends a time $\ell/v$ there. If its ionisation cross-section is $\sigma$, the mean number of ions it produces is

$$
N_{\rm ion}=n_e\sigma v_e\,\frac{\ell}{v}.
$$

This holds when $N_{\rm ion}\ll1$, so that the beam is not depleted. A slow particle is counted more heavily than a fast one, because it stays longer.

I used $v_e$ for the collision speed, where the relative speed belongs. For electrons moving isotropically, with $c$ the cosine of the angle between the two velocities, the mean relative speed is

$$
\frac12\int_{-1}^{1}\!\sqrt{v_e^2+v^2-2v_evc}\;dc
=\frac{(v_e+v)^3-(v_e-v)^3}{6v_ev}
=v_e+\frac{v^2}{3v_e}.
$$

The last step uses $(v_e+v)^3-(v_e-v)^3=6v_e^2v+2v^3$. For 150 eV electrons and the beams treated below, $\bar v/v_e$ is at most $1.4\times10^{-4}$. Even if all electrons moved along the beam, the relative speed would change only by this fraction. The atom's speed therefore matters through the residence time, not through the collision speed.

Now let $J$ be the particle flux through a plane normal to the beam. Particles enter at the rate $JA$, so ions form at the rate

$$
R=JA\,n_e\sigma v_e\ell\left\langle\frac1v\right\rangle_J
 =n_e\sigma v_e\,(A\ell)\,n,\qquad
n=J\left\langle\frac1v\right\rangle_J .
$$

The subscript $J$ means an average over arriving particles. The second equality holds because $n$, the number density, is the arrival rate per area times the mean time spent per unit length. The gauge thus responds to density.

### From ion current to indicated pressure

The controller turns ion current into pressure with a constant found for nitrogen. In nitrogen of density $n$ at temperature $T_{\rm cal}$, the true pressure is $nkT_{\rm cal}$, and the ion current is proportional to $\sigma_{\rm N_2}n$. For another species at the same electron current, the ion current is proportional to $\sigma n$ with the same constant. The controller therefore displays

$$
P=\eta\,n\,kT_{\rm cal},\qquad \eta=\frac{\sigma}{\sigma_{\rm N_2}} .
$$

Here $\sigma$ is an effective cross-section that includes the charge of multiply charged ions and the efficiency of ion collection. The temperature in this formula is that of the calibration gas, which I take as 300 K. It is not the source temperature, because the controller knows nothing about the source.

### From density to flux

Suppose the source is effusive: particles leave the cell without colliding in or beyond the orifice. At the gauge, a particle can arrive only from directions that point back to the orifice. Along those directions, straight flight preserves the velocity distribution of the cell,

$$
f(v)=n_{\rm cell}\left(\frac{a}{\pi}\right)^{3/2}e^{-av^2},
\qquad a=\frac{m}{2kT},
$$

where $m$ is the mass of the flying particle and $T$ the source temperature. If the orifice subtends a small solid angle $\Omega$, the density and flux are

$$
n=\Omega\int_0^\infty v^2f\,dv=n_{\rm cell}\frac{\Omega}{4\pi},
\qquad
J=\Omega\int_0^\infty v^3f\,dv .
$$

The flux integral has one more factor of $v$ because faster particles cross a plane more often. With

$$
\int_0^\infty v^2e^{-av^2}dv=\frac{\sqrt\pi}{4a^{3/2}},\qquad
\int_0^\infty v^3e^{-av^2}dv=\frac1{2a^2},
$$

the ratio is

$$
\frac Jn=\frac{1/(2a^2)}{\sqrt\pi/(4a^{3/2})}
=\frac{2}{\sqrt{\pi a}}
=\sqrt{\frac{8kT}{\pi m}}\equiv\bar v .
$$

So $J=n\bar v$, where $\bar v$ is the mean speed of the gas in the cell. The mean speed of the arriving particles would be the wrong choice. It is weighted with $v^3$ and equals $3\pi\bar v/8$, about 18 % higher. What the gauge needs is the mean of $1/v$ over arrivals, which is $1/\bar v$.

Eliminating $n$ gives

$$
\boxed{J=\frac{P}{\eta kT_{\rm cal}}\sqrt{\frac{8kT}{\pi m}}}
$$

If each particle carries $\nu$ atoms of the element, the atomic flux is $F=\nu J$. For two beams A and B read by the same gauge,

$$
\frac{F_A}{F_B}=\frac{\nu_A}{\nu_B}\,\frac{P_A}{P_B}\,
\frac{\eta_B}{\eta_A}\sqrt{\frac{T_A\,m_B}{T_B\,m_A}} .
$$

The calibration temperature has cancelled. At equal readings, the beam that is harder to ionise, lighter or hotter has the larger particle flux. Equal readings do give equal atomic fluxes when $\nu\sqrt{T/m}/\eta$ happens to be the same for both beams, but nothing in the measurement ensures this.

These fluxes are normal to each beam. A substrate tilted by $\alpha$ receives $F\cos\alpha$. I assume the same tilt for all sources, so this factor cancels in ratios.

### Why Hertz–Knudsen does not repair the reading

The Hertz–Knudsen formula gives the flux onto a wall from a gas in equilibrium at its true pressure $p=nkT$. Inserting the reading $P$ for $p$ gives

$$
J_{\rm HK}=\frac{P}{\sqrt{2\pi mkT}}=\frac{P\bar v}{4kT},
\qquad\text{so}\qquad
\frac{J}{J_{\rm HK}}=\frac{4T}{\eta T_{\rm cal}} .
$$

The factor 4 appears because the particles of a narrow beam all travel almost straight at the plane. In a gas, half of the particles move away from the wall, and the rest approach it at all angles with a mean normal component of half their speed, so the wall flux is $n\bar v/4$. The factor $T/T_{\rm cal}$ appears because the display uses the calibration temperature. The factor $1/\eta$ corrects for the species.

The correction differs between sources. With the sensitivities introduced below, it is about 10.8 for your gallium beam and 1.8 for your As$_4$ beam. Your colleague's method would give a Ga/As atomic ratio of

$$
\frac14\sqrt{\frac{m_{\rm As_4}T_{\rm As_4}}{m_{\rm Ga}T_{\rm Ga}}}
=\frac{2.073}{4\times1.414}\approx0.37,
$$

which suggests an arsenic-rich arrival. The calculation below gives the opposite.

### Your numbers

The sensitivities are the weakest input. I use a rough empirical rule based on the number $Z$ of electrons in the particle,

$$
\eta\approx0.6+0.4\,\frac{Z}{14},
$$

which equals 1 for N$_2$. I have not derived it. An error in $\eta$ changes the corresponding absolute flux in inverse proportion, and the effect on the Ga/As ratio is considered below. I also include an As$_2$ beam from a cracker at 1200 K. All beams are held at a reading of $5\times10^{-7}$ Torr.

This reading is $6.67\times10^{-5}$ Pa, and dividing by $kT_{\rm cal}$ gives the nitrogen-equivalent density $1.61\times10^{10}$ cm$^{-3}$. For gallium,

$$
n=\frac{1.61\times10^{10}}{1.486}=1.08\times10^{10}\ {\rm cm^{-3}},
$$

$$
F=J=(1.083\times10^{10})(6.037\times10^4)
=6.54\times10^{14}\ {\rm cm^{-2}\,s^{-1}},
$$

with the mean speed in cm/s. For As$_4$,

$$
n=\frac{1.61\times10^{10}}{4.371}=3.68\times10^9\ {\rm cm^{-3}},
$$

$$
J=(3.682\times10^9)(2.059\times10^4)
=7.58\times10^{13}\ {\rm cm^{-2}\,s^{-1}},
$$

and four atoms per molecule give $F=3.03\times10^{14}$ cm$^{-2}$ s$^{-1}$. The same steps give the other rows:

| Beam | $T$ (K) | $\eta$ | $\bar v$ (m/s) | $F$ ($10^{14}$ cm$^{-2}$ s$^{-1}$) |
|---|---|---|---|---|
| Ga | 1200 | 1.49 | 604 | 6.5 |
| Al | 1400 | 0.97 | 1048 | 17.4 |
| As$_4$ | 600 | 4.37 | 206 | 3.0 |
| As$_2$ | 1200 | 2.49 | 412 | 5.3 |

For Ga and As$_4$, the ratio law separates the causes:

$$
\frac{F_{\rm Ga}}{F_{\rm As}}
=\underbrace{2.942}_{\eta_{\rm As_4}/\eta_{\rm Ga}}
\times\underbrace{2.073}_{\rm mass}
\times\underbrace{1.414}_{\rm temperature}
\times\underbrace{0.250}_{\rm atoms}
=2.16 .
$$

The first three factors make the gallium particle flux 8.6 times that of As$_4$. The four atoms per molecule recover part of the difference. In this model, your equal readings mean that fewer than half as many As atoms arrive as Ga atoms. To equalise the atomic arrivals while keeping the gallium beam and both temperatures fixed, the As$_4$ reading would have to be $1.08\times10^{-6}$ Torr. Even that is only equality of arrival: incorporation also depends on how much arsenic the surface retains.

For aluminium and gallium, the flux ratio at equal readings is 2.66. If both metals stick completely, the Al fraction of the deposited metal is

$$
x=\frac{2.656}{1+2.656}=0.73,
$$

rather than the 0.50 you would infer from equal pressures. This figure depends strongly on the sensitivity rule, which makes aluminium much harder to ionise than gallium. If the two metals were equally easy to ionise, the flux ratio would be 1.74 and $x$ would be 0.63. A binary-encounter-Bethe estimate of the ionisation cross-sections at 150 eV from Hartree–Fock orbitals points in that direction. It gives $\eta_{\rm Al}\approx1.4$, a flux ratio of 1.7 to 2.1 and $x=0.63$ to 0.68, depending on the basis, so 0.73 is probably too high. The same estimate gives a Ga/As ratio of 2.5 to 2.6 for As$_4$.

I checked the kinetic part with a Monte Carlo calculation. Maxwellian velocities were drawn for each mass and temperature in the table, and particles were sent from an orifice of radius 1.0 cm to a gauge of radius 1.5 cm at a distance of 15 cm. Their residence times were then summed. Fed with the fluxes derived above, the simulated gauge returned the common reading within 0.92 % for all four beams and reproduced the Ga/As ratio of 2.16 to within its sampling noise. This tests the link between flux and density, not the sensitivities.

### How far to trust the ratio

**Sensitivity.** If the ratio $\eta_{\rm As_4}/\eta_{\rm Ga}$ is wrong by 30 % either way, an assumed error, the Ga/As atomic ratio lies between 1.5 and 2.8. To bring it to one, the sensitivity ratio would have to be smaller by the factor 2.16. The As$_2$ case is less secure: its Ga/As ratio is 1.23, and a 30 % reduction would bring it below one. There, the rule cannot settle which element arrives in excess.

**Re-emission inside the gauge.** I assumed that each particle crosses the gauge once. Arsenic can leave a warm surface again and be counted a second time. Let a surface behind the gauge receive the flux $J$ and return all of it, as the same molecules, with the velocity distribution of a gas at wall temperature $T_w$. That gas would have density $4J/\bar v_w$, since its wall flux is $n\bar v_w/4$. At the gauge, its particles fill only the solid angle $\Omega_w$ subtended by the surface, so the added density relative to the direct beam is

$$
\frac{\delta n}{n}
=\frac{4J}{\bar v_w}\,\frac{\Omega_w}{4\pi}\,\frac{\bar v}{J}
=\frac{\Omega_w}{\pi}\sqrt{\frac{T}{T_w}} .
$$

For a disc of radius 1.0 cm placed 3.0 cm behind the gauge at 300 K, the As$_4$ reading rises by 14.5 %. If gallium sticks and is not re-emitted, the Ga/As ratio at equal readings becomes 2.47. These figures are for a point on the axis and a disc that receives the full flux $J$. With the source 15 cm from the gauge, the disc receives only about $0.7J$, and averaged over a gauge of radius 1.5 cm the rise is about 9 % and the ratio about 2.35. A larger or closer surface would have a larger effect.

**Collisions at the orifice.** The mean free path in the cell is $1/(\sqrt2\pi d^2n_{\rm cell})$ for collision diameter $d$. With the orifice above and assumed diameters of 0.4 to 0.7 nm, it is between 4.7 and 7.7 times the orifice diameter for the four beams. The effusive model is therefore reasonable at these densities, but they are inferred from the readings. For As$_4$ they correspond to a cell pressure of about 0.03 Pa, whereas saturated arsenic vapour at 600 K is near 10 Pa. So low an arsenic reading at that temperature means that the vapour in the cell is far from saturated or that the opening is much smaller than assumed here. In the second case, collisions may matter.

A narrow valve or nozzle can break the effusive model. For the same flux, a smaller opening needs a denser gas behind it, and collisions then turn thermal energy into forward motion. As a limiting case, let As$_4$ expand completely, at first with its vibrations taking no part. A rigid non-linear molecule has enthalpy $4kT$: $3kT/2$ from translation, $3kT/2$ from rotation and $kT$ from flow work. Setting $mv^2/2=4kT$ gives

$$
v=\sqrt{\frac{8kT}{m}}=\sqrt\pi\,\bar v\approx1.77\,\bar v .
$$

The same reading would then represent 1.77 times as much arsenic, and the Ga/As ratio would fall from 2.16 to about 1.2. This is not an upper limit, because the vibrations of As$_4$ are well excited at 600 K. If they also gave up their energy, the six modes would add at most the classical value $6kT$ to the enthalpy, and somewhat less because they are quantised. The speed would then stay below $2.8\,\bar v$, but the ratio could still fall to between 0.8 and 0.9, so that arsenic would arrive in excess. These are limits of complete expansion, which needs many collisions, and your source does not reach them. Even with vapour at 10 Pa and 600 K, the present reading needs a thin hole of radius 0.5 to 0.7 mm, the mean free path is still about a third of its diameter, and a molecule leaving along the axis collides only about once. The shift is then smaller than 1.77, and the vibrations have little chance to relax. For a source in which collisions matter, the temperature alone does not fix the conversion.

**Width of the source.** Seen from the gauge, let the orifice have half-angle $\theta_0$. The density integral contains $\int d\Omega=2\pi(1-\cos\theta_0)$, while the flux through the plane contains $\int\cos\theta\,d\Omega=\pi\sin^2\theta_0$. Hence

$$
\frac{n\bar v}{J}=\frac{2(1-\cos\theta_0)}{\sin^2\theta_0}
=\frac{2}{1+\cos\theta_0}.
$$

For the orifice above, this exceeds one by 0.11 % on the axis, and the excess averaged over the gauge of radius 1.5 cm is 0.36 %. Both are negligible here.

### An enclosed gauge behaves differently

The source temperature enters because the beam crosses an open gauge at its original speed. Suppose instead that the beam enters a closed volume through a thin hole and that the particles do not stick. They bounce until they reach the wall temperature $T_w$, and in steady state as many leave as enter:

$$
J=\frac{n\bar v_w}{4}
\quad\Longrightarrow\quad
J=\frac{P\,\bar v_w}{4\eta kT_{\rm cal}},\qquad
\bar v_w=\sqrt{\frac{8kT_w}{\pi m}} .
$$

The source temperature has disappeared, while mass and sensitivity remain. For a metal that condenses on the walls, this balance fails. Correcting a reading therefore requires knowing which kind of gauge produced it.

### Comparison with a real growth run

The GaAs(001) surface has $2/a_0^2=6.3\times10^{14}$ Ga sites per cm$^2$ for a lattice constant $a_0=0.565$ nm. With the sensitivities assumed above, full sticking, enough arsenic and a substrate facing the cell, your gallium flux corresponds to about one monolayer per second, a usual order of magnitude for this method. On the same assumptions, the aluminium flux at the same reading would supply about 2.8 monolayers per second, which is high. This second figure is the less certain one, because it depends on the low sensitivity that the rule gives to aluminium; with $\eta_{\rm Al}\approx1.4$ it would be about 2. The equal As$_4$ reading is also far from typical: growth is normally run with excess arsenic, often at an As$_4$/Ga reading ratio of very roughly ten. Among the assumptions, the effusive source is the one a narrow opening on an arsenic cell may weaken. The factor of 1.77 found above is the limit of complete expansion without vibrations, which a reservoir near 10 Pa does not reach at this flux.

### What the reading is good for

For one species, one source and one gauge geometry, write $F=CP$. The unknown sensitivity sits inside $C$, which varies only as $\sqrt T$ in this model. Between 1150 and 1250 K, the gallium conversion factor changes by 4.3 %. A BEP reading is therefore a good monitor of day-to-day changes in one beam, provided that the gauge's own sensitivity, the molecular form of the beam and any re-emission near the gauge stay the same.

To obtain an absolute gallium flux, measure the growth rate $G$ in monolayers per second with excess arsenic and full gallium sticking. Then $F_{\rm Ga}\cos\alpha=GN_s$, where $N_s$ is the site density and $\alpha$ the substrate tilt introduced above, so $C_{\rm Ga}=GN_s/(P_{\rm Ga}\cos\alpha)$. If you leave out $\cos\alpha$, the constant gives the flux onto the tilted substrate directly. This removes the need for $\eta$, the speed and the calibration temperature. Aluminium needs its own constant, found in the same way from AlAs growth.

For arsenic, you can lower its supply until it limits the growth rate. That gives the flux of arsenic that is incorporated under those surface conditions, which may be smaller than the flux that arrives. For setting a growth condition, the incorporated flux is often the more useful quantity, but it should not be confused with the arriving flux. The full set of values for the four beams is in the numerical output below.

## Table of computed values

```
Common indicated pressure: 5.0e-07 Torr
Calibration gas temperature: 300 K
Ga: source 1200 K, mass 69.72 u, electrons 31, sensitivity 1.486
Ga: density 1.083e+10 cm^-3, mean speed 603.7 m/s
Ga: particle flux 6.539e+14, atomic flux 6.539e+14 cm^-2 s^-1
Al: source 1400 K, mass 26.98 u, electrons 13, sensitivity 0.971
Al: density 1.657e+10 cm^-3, mean speed 1048.1 m/s
Al: particle flux 1.736e+15, atomic flux 1.736e+15 cm^-2 s^-1
As4: source 600 K, mass 299.69 u, electrons 132, sensitivity 4.371
As4: density 3.682e+09 cm^-3, mean speed 205.9 m/s
As4: particle flux 7.580e+13, atomic flux 3.032e+14 cm^-2 s^-1
As2: source 1200 K, mass 149.84 u, electrons 66, sensitivity 2.486
As2: density 6.475e+09 cm^-3, mean speed 411.8 m/s
As2: particle flux 2.666e+14, atomic flux 5.332e+14 cm^-2 s^-1
Ga/As atomic flux ratio, As4 beam, equal readings: 2.157
  sensitivity factor: 2.942
  mass factor: 2.073
  temperature factor: 1.414
  atoms-per-particle factor: 0.250
  same ratio from simulated gauge: 2.157
Ga/As4 particle flux ratio: 8.627
Ga/As atomic flux ratio, As2 beam: 1.226
As4 reading for equal Ga and As atomic flux: 1.078e-06 Torr
Al/Ga atomic flux ratio: 2.656
Al fraction of metal flux at equal readings: 0.726
GaAs(001) Ga site density, a = 0.565 nm: 6.265e+14 cm^-2
Ga-limited growth rate, full sticking: 1.044 monolayers/s
Ga flux-per-reading change, 1150 to 1250 K: 4.26 %
Largest simulated reading error: 0.92 %
Largest simulated dilution error: 1.75 %
Orifice radius 1.0 cm, distance 15.0 cm
Beam divergence correction: 0.111 %
Largest atom/electron speed ratio at 150 eV: 1.44e-04
Ga: assumed collision diameter 0.4 nm, Knudsen 7.2
Al: assumed collision diameter 0.4 nm, Knudsen 4.7
As4: assumed collision diameter 0.7 nm, Knudsen 6.9
As2: assumed collision diameter 0.5 nm, Knudsen 7.7
Re-emitting disc: radius 1.0 cm, gap 3.0 cm, 300 K
As4 reading increase if all is re-emitted: 14.5 %
Ga/As ratio with that re-emission: 2.470
Ga/As ratio for 30 % error in sensitivity ratio: 1.510 to 2.804
```
